# Casimir free path of a wide diffuse fin, derived two ways: a program that tests the result

```python
"""
Casimir free path of an infinitely long rectangular fin with diffuse walls.
Result under test, with conductivity = C*v*path/3 and no internal scattering:
  path = 3/4*[t*asinh(w/t) + w*asinh(t/w) + (t^3+w^3-d^3)/(3*w*t)]
       = 3*t/4*[ln(w/t) + ln2 + 1/2 + t/(3w) - t^2/(24w^2) + ...], w >> t
t: thickness, w: width, d: diagonal, C: heat capacity per volume, v: speed.
theta: angle from the fin axis; phi: angle in the cross-section from the width.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import lambertw
from scipy.stats import qmc


def path_formula(w, t):
    d = np.hypot(w, t)
    # w^3 - d^3 is written without cancellation for very wide fins
    cubes = t**3 - t**2 * (w*w + w*d + d*d) / (w + d)
    return 0.75 * (t*np.arcsinh(w/t) + w*np.arcsinh(t/w) + cubes/(3*w*t))


def chord_mean(phi, w, t):
    """Derived mean distance to the wall in the cross-section."""
    s, c = np.sin(phi), np.cos(phi)
    if w*s > t*c:
        return t/(2*s) - t*t*c/(6*w*s*s)
    return w/(2*c) - w*w*s/(6*t*c*c)


def angular_share(low, high, w, t):
    """Free path supplied by an interval of phi and its mirror images."""
    return 1.5 * quad(chord_mean, low, high, args=(w, t), limit=200)[0]


def path_from_pairs(w, t):
    """3/(8A) times the double area integral of 1/distance."""
    def radial(phi):
        s, c = np.sin(phi), np.cos(phi)
        r = min(w/c, t/s) if s > 0 else w/c
        return w*t*r - (w*s + t*c)*r*r/2 + s*c*r**3/3
    corner = np.arctan2(t, w)
    options = dict(epsabs=1e-12, epsrel=1e-12, limit=300)
    total = (quad(radial, 0, corner, **options)[0]
             + quad(radial, corner, np.pi/2, **options)[0])
    return 1.5 * total / (w*t)


def path_from_rays(w, t, specular, internal=np.inf, seed=1):
    """Average over position and direction of the distance to the last
    diffuse event; specular(cosine) is the mirror-reflection probability."""
    u = qmc.Sobol(4, scramble=True, seed=seed).random_base2(16)
    theta, phi = np.pi/2*u[:, 2]**2, np.pi/2*u[:, 3]**2
    measure = (3*np.cos(theta)**2*np.sin(theta)
               * np.pi*u[:, 2] * 2*u[:, 3])
    dx, dy = np.sin(theta)*np.cos(phi), np.sin(theta)*np.sin(phi)
    next_x, next_y = w*u[:, 0]/dx, t*u[:, 1]/dy
    step_x, step_y = w/dx, t/dy
    px, py = specular(dx), specular(dy)
    done, weight = np.zeros(len(u)), np.ones(len(u))
    total = 0.0
    while len(done):
        hit = np.minimum(next_x, next_y)
        if np.isinf(internal):
            gain, survive = hit - done, 1.0
        else:
            gain = -internal*np.expm1(-(hit - done)/internal)
            survive = np.exp(-(hit - done)/internal)
        total += np.sum(measure*weight*gain)
        on_x = next_x <= next_y
        weight = weight*survive*np.where(on_x, px, py)
        next_x = np.where(on_x, next_x + step_x, next_x)
        next_y = np.where(on_x, next_y, next_y + step_y)
        keep = weight > 1e-7
        (done, weight, measure, next_x, next_y, step_x, step_y, px, py) = [
            a[keep] for a in (hit, weight, measure, next_x, next_y,
                              step_x, step_y, px, py)]
    return total/len(u)


def diffuse(cosine):
    return np.zeros_like(cosine)


def path_from_walk(w, t):
    """Diffusion constant of flights between cosine-law walls:
    path = 3*<z^2>/(2*<length>). Also returns the mean flight length."""
    u = qmc.Sobol(3, scramble=True, seed=4).random_base2(17)
    theta, psi = np.pi/2*u[:, 1], np.pi/2*u[:, 2]
    squares = lengths = norm = 0.0
    for face, depth in ((w, t), (t, w)):
        rho = np.minimum(depth/np.cos(psi), face*u[:, 0]/np.sin(psi))
        flux = face*np.cos(psi)*np.sin(theta)**2
        squares += np.mean(flux*(rho/np.tan(theta))**2)
        lengths += np.mean(flux*rho/np.sin(theta))
        norm += np.mean(flux)
    return 1.5*squares/lengths, lengths/norm


# Chord means against a direct average over the rectangle
grid = (np.arange(1000) + 0.5)/1000
for angle in (0.04, 0.2, 0.9):
    direct = np.mean(np.minimum(10*grid[:, None]/np.cos(angle),
                                grid[None, :]/np.sin(angle)))
    assert abs(direct/chord_mean(angle, 10.0, 1.0) - 1) < 1e-4

# Exact formula against three independent descriptions
for ratio in (1.0, 3.0, 10.0, 100.0):
    assert abs(path_from_pairs(ratio, 1.0)/path_formula(ratio, 1.0)-1) < 1e-8
for ratio in (1.0, 10.0):
    # one percent covers the sampling error of the point sets
    rays = path_from_rays(ratio, 1.0, diffuse)
    walk, flight = path_from_walk(ratio, 1.0)
    assert abs(rays/path_formula(ratio, 1.0) - 1) < 0.01
    assert abs(walk/path_formula(ratio, 1.0) - 1) < 0.01
    assert abs(flight/(2*ratio/(ratio + 1)) - 1) < 0.01

# Wide-fin expansion: logarithmic slope, constant and small corrections
constant = np.log(2) + 0.5
slope = (path_from_pairs(1000.0, 1.0)
         - path_from_pairs(100.0, 1.0))/np.log(10)
assert abs(slope - 0.75) < 0.002
for ratio in (10.0, 20.0, 50.0):
    rest = path_from_pairs(ratio, 1.0) - 0.75*(
        np.log(ratio) + constant + 1/(3*ratio))
    assert abs(rest*ratio**2 + 1/32) < 0.001

# Equal supply from each doubling of angle, seen in a very wide fin
octaves = [angular_share(a, 2*a, 1000.0, 1.0) for a in (0.02, 0.04, 0.08)]
assert all(abs(x/(0.75*np.log(2)) - 1) < 0.03 for x in octaves)

# Ray code with mirror reflection and internal scattering: film limit
p_test, delta = 0.5, 0.5
film_integral = quad(lambda y: (y - y**3)*(-np.expm1(-delta/y))
                     / (1 - p_test*np.exp(-delta/y)), 0, 1)[0]
film = (1 - 1.5*(1 - p_test)/delta*film_integral)/delta
film_rays = path_from_rays(1e4, 1.0, lambda c: p_test + 0*c, 1/delta)
assert abs(film_rays/film - 1) < 0.01

# Worked example: rough round values for a wide fin in a chip at 77 K
thick, wide, length = 10.0, 100.0, 1000.0       # nm
temperature, speed, heat_capacity = 77.0, 5000.0, 0.4e6   # K, m/s, J/(m3 K)
internal, roughness = 2000.0, 0.5               # nm
path = path_formula(wide, thick)
leading = 0.75*thick*np.log(wide/thick)
offset = 0.75*thick*constant
correction = 0.75*thick*thick/(3*wide)
kappa = heat_capacity*speed*path*1e-9/3
corner = np.arctan(thick/wide)
shallow = angular_share(0, corner, wide, thick)
steep = angular_share(corner, np.pi/2, wide, thick)
assert abs((shallow + steep)/path - 1) < 1e-7
double = path_formula(2*wide, thick)
ninety = np.exp(brentq(lambda q: 0.75*q/path_formula(np.exp(q), 1.0) - 0.9,
                       2, 20))

peak = 3 + lambertw(-3*np.exp(-3)).real
wavelength = constants.h*speed/(peak*constants.k*temperature)*1e9


def rough_wall(cosine):
    return np.exp(-(4*np.pi*roughness*cosine/wavelength)**2)


diffuse_rays = path_from_rays(wide, thick, diffuse)
with_internal = path_from_rays(wide, thick, diffuse, internal)
with_both = path_from_rays(wide, thick, rough_wall, internal)
second_seed = path_from_rays(wide, thick, rough_wall, internal, seed=2)
longer = path_from_rays(wide, thick, rough_wall, 10*internal)
assert abs(second_seed/with_both - 1) < 0.02
assert with_internal < diffuse_rays < with_both < longer

print(f"thickness t: {thick:.0f} nm")
print(f"width w: {wide:.0f} nm")
print(f"temperature: {temperature:.0f} K")
print(f"phonon speed (rough): {speed:.0f} m/s")
print(f"heat capacity (rough): {heat_capacity/1e6:.2f} MJ/(m3 K)")
print(f"constant ln2 + 1/2: {constant:.4f}")
print(f"leading term (3t/4) ln(w/t): {leading:.2f} nm")
print(f"constant term: {offset:.2f} nm")
print(f"first correction t^2/(4w): {correction:.3f} nm")
print(f"sum of these three terms: {leading+offset+correction:.3f} nm")
print(f"exact Casimir free path: {path:.3f} nm")
print(f"same from ray average: {diffuse_rays:.2f} nm")
print(f"same from random walk: {path_from_walk(wide, thick)[0]:.2f} nm")
print(f"leading term / exact path: {leading/path:.3f}")
print(f"corner angle arctan(t/w): {np.degrees(corner):.2f} degrees")
print(f"path from angles below corner angle: {shallow:.2f} nm")
print(f"path from angles above corner angle: {steep:.2f} nm")
print(f"thermal conductivity C v path/3: {kappa:.2f} W/(m K)")
print(f"path at doubled width: {double:.2f} nm")
print(f"gain from doubling width: {double-path:.2f} nm")
print(f"(3t/4) ln2: {0.75*thick*np.log(2):.2f} nm")
print(f"square fin, path / side: {path_formula(1.0, 1.0):.4f}")
for ratio in (10.0, 100.0, 1e4, 1e6):
    exact = path_formula(ratio, 1.0)
    print(f"w/t = {ratio:.0f}: path/t = {exact:.4f}, "
          f"leading/exact = {0.75*np.log(ratio)/exact:.3f}")
print(f"w/t where leading term is 90 percent of exact: {ninety:.2g}")
print(f"slope of path/t in ln(w/t), 100 to 1000: {slope:.4f}")
print("path/t per angle doubling from 0.02, 0.04, 0.08 rad at w/t=1000: "
      + ", ".join(f"{x:.3f}" for x in octaves))
print(f"internal free path (rough): {internal:.0f} nm")
print(f"rms roughness (rough): {roughness:.1f} nm")
print(f"wavelength at thermal spectrum peak: {wavelength:.2f} nm")
print(f"wavelength / thickness: {wavelength/thick:.3f}")
print(f"mirror probability at normal incidence: {rough_wall(1.0):.1e}")
print(f"mirror probability at cosine t/w: {rough_wall(thick/wide):.2f}")
print(f"path with internal scattering, diffuse walls: {with_internal:.1f} nm")
print(f"change by internal scattering: "
      f"{100*(with_internal/diffuse_rays-1):.1f} percent")
print(f"path with internal scattering, rough walls: {with_both:.0f} nm")
print(f"rough-wall path / ideal diffuse path: {with_both/path:.1f}")
print(f"rough-wall path, internal path ten times longer: {longer:.0f} nm")
print(f"fin length (rough): {length:.0f} nm")
print(f"contact part of end resistance / fin resistance, 4 path/(3 length): "
      f"{4*path/(3*length):.3f}")
print("every check passed")
```

Output:

```
thickness t: 10 nm
width w: 100 nm
temperature: 77 K
phonon speed (rough): 5000 m/s
heat capacity (rough): 0.40 MJ/(m3 K)
constant ln2 + 1/2: 1.1931
leading term (3t/4) ln(w/t): 17.27 nm
constant term: 8.95 nm
first correction t^2/(4w): 0.250 nm
sum of these three terms: 26.468 nm
exact Casimir free path: 26.465 nm
same from ray average: 26.47 nm
same from random walk: 26.46 nm
leading term / exact path: 0.653
corner angle arctan(t/w): 5.71 degrees
path from angles below corner angle: 6.24 nm
path from angles above corner angle: 20.22 nm
thermal conductivity C v path/3: 17.64 W/(m K)
path at doubled width: 31.54 nm
gain from doubling width: 5.08 nm
(3t/4) ln2: 5.20 nm
square fin, path / side: 1.1150
w/t = 10: path/t = 2.6465, leading/exact = 0.653
w/t = 100: path/t = 4.3512, leading/exact = 0.794
w/t = 10000: path/t = 7.8026, leading/exact = 0.885
w/t = 1000000: path/t = 11.2565, leading/exact = 0.921
w/t where leading term is 90 percent of exact: 4.6e+04
slope of path/t in ln(w/t), 100 to 1000: 0.7490
path/t per angle doubling from 0.02, 0.04, 0.08 rad at w/t=1000: 0.514, 0.517, 0.520
internal free path (rough): 2000 nm
rms roughness (rough): 0.5 nm
wavelength at thermal spectrum peak: 1.10 nm
wavelength / thickness: 0.110
mirror probability at normal incidence: 8.8e-15
mirror probability at cosine t/w: 0.72
path with internal scattering, diffuse walls: 25.4 nm
change by internal scattering: -4.1 percent
path with internal scattering, rough walls: 61 nm
rough-wall path / ideal diffuse path: 2.3
rough-wall path, internal path ten times longer: 120 nm
fin length (rough): 1000 nm
contact part of end resistance / fin resistance, 4 path/(3 length): 0.035
every check passed
```
